# Yu-Shiba-Rusinov Energies of a Classical Magnetic Impurity: test program

```python
"""Yu-Shiba-Rusinov level of a classical spin in an s-wave superconductor.

Result under test: E0 = Delta (1 - alpha^2) / (1 + alpha^2), excitation |E0|.
Delta : uniform gap;  N0 : normal density of states per spin and site
K     : exchange energy in -K (n_up - n_dn) at the impurity site, K = J S / 2
alpha : pi N0 K;  U : potential scattering;  D : half-width of a flat band
Nambu basis (c_up, c_dn^dagger); t1, t3 are Pauli matrices in that space.
Energies are in eV unless a name or a printed label says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import expit

t1 = np.array([[0.0, 1.0], [1.0, 0.0]])
t3 = np.diag([1.0, -1.0])
one = np.eye(2)


def ysr(alpha, gap):
    return gap * (1 - alpha**2) / (1 + alpha**2)


def from_ratio(x, gap):
    """Energy E that satisfies E / sqrt(gap^2 - E^2) = x."""
    return gap * x / np.sqrt(1 + x * x)


def band_level(K, gap, low, high, U=0.0, site_gap=0.0, n=200):
    """Diagonalize a flat band [-low, high] with a one-site impurity.

    Gauss-Legendre levels in u, with xi = gap*sinh(u), resolve the gap scale.
    Returns the level nearest zero, its impurity spinor, and all levels.
    """
    nodes, weights = np.polynomial.legendre.leggauss(n)
    a, b = -np.arcsinh(low / gap), np.arcsinh(high / gap)
    u = 0.5 * (b - a) * nodes + 0.5 * (a + b)
    prob = 0.5 * (b - a) * weights * gap * np.cosh(u) / (low + high)
    assert abs(prob.sum() - 1) < 1e-10
    amp = np.sqrt(prob)
    impurity = -K * one + U * t3 + site_gap * t1
    h = np.kron(t3, np.diag(gap * np.sinh(u))) + gap * np.kron(t1, np.eye(n))
    h += np.kron(impurity, np.outer(amp, amp))
    levels, vectors = np.linalg.eigh(h)
    i = np.argmin(abs(levels))
    spinor = np.array([amp @ vectors[:n, i], amp @ vectors[n:, i]])
    return levels[i], spinor, levels


# Local Green function by direct integration of the matrix inverse (gap = 1)
for energy in (-0.6, 0.3):
    def pair_sum(xi, i, j):
        plus = np.linalg.inv(energy * one - xi * t3 - t1)
        minus = np.linalg.inv(energy * one + xi * t3 - t1)
        return plus[i, j] + minus[i, j]
    numeric = np.array([[quad(pair_sum, 0, np.inf, args=(i, j))[0]
                         for j in range(2)] for i in range(2)])
    formula = -np.pi * (energy * one + t1) / np.sqrt(1 - energy**2)
    assert np.allclose(numeric, formula, atol=1e-6)

# Many-body check of Nambu signs and parity: three sites, six fermion modes
lower = np.array([[0.0, 1.0], [0.0, 0.0]])


def annihilator(mode):
    out = np.eye(1)
    for k in range(6):
        out = np.kron(out, t3 if k < mode else lower if k == mode else one)
    return out


c = [annihilator(m) for m in range(6)]
parity = np.eye(1)
for _ in range(6):
    parity = np.kron(parity, t3)
parity = np.diag(parity)
hop = -(np.eye(3, k=1) + np.eye(3, k=-1))
site0 = np.diag([1.0, 0.0, 0.0])
for K_test, expected_negative in ((0.2, 3), (5.0, 4)):
    H = np.zeros((64, 64))
    for i in range(3):
        pair = c[i].T @ c[3 + i].T
        H += 0.5 * (pair + pair.T)
        for j in range(3):
            H += (hop - K_test * site0)[i, j] * c[i].T @ c[j]
            H += (hop + K_test * site0)[i, j] * c[3 + i].T @ c[3 + j]
    lowest = {}
    for sign in (1, -1):
        idx = np.where(parity == sign)[0]
        lowest[sign] = np.linalg.eigvalsh(H[np.ix_(idx, idx)])[0]
    nambu = np.block([[hop - K_test * site0, 0.5 * np.eye(3)],
                      [0.5 * np.eye(3), -hop - K_test * site0]])
    lev = np.linalg.eigvalsh(nambu)
    assert np.sum(lev < 0) == expected_negative
    assert abs(min(lowest.values()) - lev[lev < 0].sum() - K_test) < 1e-10
    side = 1 if expected_negative == 3 else -1
    assert abs(lowest[-1] - lowest[1] - side * min(abs(lev))) < 1e-10

# Tight-binding ring: errors must vanish as (gap / hopping)^2
N = 400
ring = -(np.roll(np.eye(N), 1, axis=0) + np.roll(np.eye(N), -1, axis=0))
ring_error = []
for alpha_t, gap_t in ((0.6, 0.2), (0.6, 0.1), (1.5, 0.1)):
    K_t = 2 * alpha_t          # N0 = 1/(2 pi) at the centre for unit hopping
    P = np.zeros((N, N))
    P[0, 0] = K_t
    lev = np.linalg.eigvalsh(np.block([[ring - P, gap_t * np.eye(N)],
                                      [gap_t * np.eye(N), -ring - P]]))
    level = lev[np.argmin(abs(lev))]
    ring_error.append(level / gap_t - ysr(alpha_t, 1.0))
    assert abs(ring_error[-1]) < 0.006
    assert np.sum(lev < 0) == N + (alpha_t > 1)
assert 3.5 < ring_error[0] / ring_error[1] < 4.5

# Worked example: rough round values for a magnetic atom on lead
gap, D, K, spin, T = 1.4e-3, 2.0, 0.5, 2.5, 1.2
U, low, high = 0.2, 1.5, 2.5
N0 = 1 / (2 * D)
alpha = np.pi * N0 * K
E0 = ysr(alpha, gap)
w = np.sqrt(gap**2 - E0**2)

table = []
for a in (0.2, alpha, 1.0, 1.6, 3.0):
    level, _, levels = band_level(a / (np.pi * N0), gap, D, D)
    assert np.sum(abs(levels) < gap * (1 - 1e-8)) == 1
    assert abs(level - ysr(a, gap)) < 6e-4 * gap   # finite-band correction
    table.append((a, ysr(a, gap), level))

base, spinor, _ = band_level(K, gap, D, D)
assert abs(band_level(-K, gap, D, D)[0] + base) < 1e-10
band_shift = 4 * alpha**2 * gap / (1 + alpha**2)**2 * 2 * w / (np.pi * D)
assert abs((base - E0) / band_shift - 1) < 0.02
wide = band_level(10 * K, gap, 10 * D, 10 * D)[0]
assert 9 < (base - E0) / (wide - E0) < 11

weight = 4 * np.pi * N0 * gap * alpha / (1 + alpha**2)**2
assert abs(spinor @ spinor / weight - 1) < 0.01
assert abs(spinor[0] / spinor[1] - 1) < 1e-5
dK = 1e-3
slope = (band_level(K + dK, gap, D, D)[0]
         - band_level(K - dK, gap, D, D)[0]) / (2 * dK)
assert abs(-slope / weight - 1) < 0.01

# Neglected static effects, each from a fresh diagonalization
beta = np.pi * N0 * U
E_U = band_level(K, gap, D, D, U=U)[0]
E_U_formula = from_ratio((1 - alpha**2 + beta**2) / (2 * alpha), gap)
assert abs(E_U - E_U_formula) < 3e-4 * gap
lam = np.log(high / low) / np.pi
E_asym = band_level(K, gap, low, high)[0]
E_asym_formula = from_ratio((1 - alpha**2 * (1 + lam**2)) / (2 * alpha), gap)
assert abs(E_asym - E_asym_formula) < 3e-4 * gap
E_both = band_level(K, gap, low, high, U=U)[0]
E_site = band_level(K, gap, D, D, site_gap=-gap)[0]
assert abs((E_site - base) / (-gap * weight) - 1) < 0.02

# Quantum spin: the commutator that drives the one-loop exchange flow
m = np.arange(spin, -spin - 1, -1)
raising = np.diag(np.sqrt(spin * (spin + 1) - m[1:] * (m[1:] + 1)), 1)
S = [(raising + raising.T) / 2, (raising - raising.T) / 2j, np.diag(m)]
s = [t1 / 2, np.array([[0, -1j], [1j, 0]]) / 2, t3 / 2]
flip = sum(np.kron(S[b] @ S[a], s[b] @ s[a] - s[a] @ s[b])
           for a in range(3) for b in range(3))
assert np.allclose(flip, -sum(np.kron(S[a], s[a]) for a in range(3)))
J = 2 * K / spin
j = N0 * J
log_range = np.log(D / gap)
j_run = j / (1 - j * log_range)
flow = solve_ivp(lambda x, y: y**2, (0, log_range), [j],
                 rtol=1e-9, atol=1e-12)
assert abs(flow.y[0, -1] / j_run - 1) < 1e-6
alpha_run = alpha * j_run / j
E_run = ysr(alpha_run, gap)
kondo_matched = gap * np.exp(-1 / j)

# Thermal effects in tunnelling with a normal-metal tip
kT = const.k * T / const.e
width = 4 * np.arccosh(np.sqrt(2)) * kT
f_half = expit(-width / (2 * kT))
assert abs(f_half * (1 - f_half) - 0.125) < 1e-12
occupation = expit(-E0 / kT)

print(f"Gap Delta = {gap*1e3:.3f} meV")
print(f"Band half-width D = {D:.2f} eV")
print(f"Density of states N0 = {N0:.3f} per eV, spin and site")
print(f"Effective exchange energy K = {K:.3f} eV")
print(f"Impurity spin S = {spin:.1f} (dimensionless)")
print(f"Exchange constant J = {J:.3f} eV")
print(f"Coupling alpha = {alpha:.4f} (dimensionless)")
print(f"alpha squared = {alpha**2:.4f} (dimensionless)")
print(f"E0/Delta = {E0/gap:.4f} (dimensionless)")
print(f"YSR energy E0 = {E0*1e3:.4f} meV")
print(f"YSR frequency E0/h = {E0*const.e/const.h/1e9:.1f} GHz")
print(f"Separation of the two peaks = {2*abs(E0)*1e3:.4f} meV")
print(f"Distance from peak to gap edge = {(gap-abs(E0))*1e3:.4f} meV")
print(f"Decay energy w = {w*1e3:.4f} meV")
print(f"Impurity-site weight = {weight:.3e} (dimensionless)")
print(f"Weight from diagonalization = {spinor@spinor:.3e} (dimensionless)")
for a, formula, numeric in table:
    print(f"alpha {a:.4f}: formula {formula*1e3:+.4f} meV, "
          f"diagonalized {numeric*1e3:+.4f} meV")
print(f"Ring error, gap/hopping 0.2: {ring_error[0]:.2e} Delta")
print(f"Ring error, gap/hopping 0.1: {ring_error[1]:.2e} Delta")
print(f"Finite-band shift = {(base-E0)*1e6:+.3f} microeV")
print(f"Potential U = {U:.2f} eV, beta = {beta:.4f}")
print(f"Energy with U = {E_U*1e3:.4f} meV")
print(f"Shift from U = {(E_U-base)*1e6:+.2f} microeV")
print(f"Asymmetric band: from {-low:.2f} to {high:.2f} eV")
print(f"Band asymmetry lambda = {lam:.4f} (dimensionless)")
print(f"Shift from band asymmetry = {(E_asym-base)*1e6:+.2f} microeV")
print(f"Shift from U and asymmetry = {(E_both-base)*1e6:+.2f} microeV")
print(f"Shift from gap loss on one site = {(E_site-base)*1e6:+.2f} microeV")
print(f"Temperature T = {T:.2f} K")
print(f"Thermal energy kT = {kT*1e3:.4f} meV")
print(f"Normal-tip thermal width (FWHM) = {width*1e3:.4f} meV")
print(f"Thermal occupation of the level = {occupation:.2e}")
print(f"Spin-flip coupling j = N0 J = {j:.4f} (dimensionless)")
print(f"Logarithm ln(D/Delta) = {log_range:.3f} (dimensionless)")
print(f"If K were bare: j at gap scale = {j_run:.4f} (one loop)")
print(f"If K were bare: alpha at gap scale = {alpha_run:.4f} (one loop)")
print(f"If K were bare: E0 = {E_run*1e3:+.4f} meV (one loop; sign unreliable)")
print(f"K matched at gap: Kondo energy = {kondo_matched*1e3:.2e} meV")
print("every check passed")
```

It prints:

```
Gap Delta = 1.400 meV
Band half-width D = 2.00 eV
Density of states N0 = 0.250 per eV, spin and site
Effective exchange energy K = 0.500 eV
Impurity spin S = 2.5 (dimensionless)
Exchange constant J = 0.400 eV
Coupling alpha = 0.3927 (dimensionless)
alpha squared = 0.1542 (dimensionless)
E0/Delta = 0.7328 (dimensionless)
YSR energy E0 = 1.0259 meV
YSR frequency E0/h = 248.1 GHz
Separation of the two peaks = 2.0518 meV
Distance from peak to gap edge = 0.3741 meV
Decay energy w = 0.9526 meV
Impurity-site weight = 1.296e-03 (dimensionless)
Weight from diagonalization = 1.296e-03 (dimensionless)
alpha 0.2000: formula +1.2923 meV, diagonalized +1.2923 meV
alpha 0.3927: formula +1.0259 meV, diagonalized +1.0261 meV
alpha 1.0000: formula +0.0000 meV, diagonalized +0.0006 meV
alpha 1.6000: formula -0.6135 meV, diagonalized -0.6130 meV
alpha 3.0000: formula -1.1200 meV, diagonalized -1.1199 meV
Ring error, gap/hopping 0.2: 3.00e-03 Delta
Ring error, gap/hopping 0.1: 7.56e-04 Delta
Finite-band shift = +0.197 microeV
Potential U = 0.20 eV, beta = 0.1571
Energy with U = 1.0396 meV
Shift from U = +13.52 microeV
Asymmetric band: from -1.50 to 2.50 eV
Band asymmetry lambda = 0.1626 (dimensionless)
Shift from band asymmetry = -2.28 microeV
Shift from U and asymmetry = +37.94 microeV
Shift from gap loss on one site = -1.82 microeV
Temperature T = 1.20 K
Thermal energy kT = 0.1034 meV
Normal-tip thermal width (FWHM) = 0.3646 meV
Thermal occupation of the level = 4.91e-05
Spin-flip coupling j = N0 J = 0.1000 (dimensionless)
Logarithm ln(D/Delta) = 7.264 (dimensionless)
If K were bare: j at gap scale = 0.3656 (one loop)
If K were bare: alpha at gap scale = 1.4355 (one loop)
If K were bare: E0 = -0.4852 meV (one loop; sign unreliable)
K matched at gap: Kondo energy = 6.36e-05 meV
every check passed
```
